# Grain relief from crystal-face-dependent removal

Two grain types that polish at different rates under equal pressure develop a height difference, the relief. An elastic pad presses harder on the higher grains. The relief stops changing when this pressure difference makes the two removal rates equal. The limiting relief, the rate of approach to it and the thickness removed on the way follow from four premises.

## 1. Premises and conventions

Heights are measured from the substrate toward the pad. Pressure is positive in compression. A removal rate is positive when the surface is lowered. The index $i=1,2$ labels the grain type. A "grain" is any region that exposes one crystal face, a polarity domain included. A dot denotes $d/dt$.

**P1. Film.** The film is rigid and lies on a flat, rigid substrate. The two types cover area fractions $f_1,f_2>0$, with $f_1+f_2=1$. Grain boundaries run through the film perpendicular to the substrate, so the fractions stay constant during removal. At $t=0$ all grains of type $i$ have flat tops at one common height $z_i(0)$. No grain is polished through.

**P2. Pad.** The pad is a bed of independent linear springs on a flat, rigid backing parallel to the substrate (a Winkler foundation). Its stiffness per area is $s>0$, in Pa/m. The springs respond without delay and cannot pull. Let $w(t)$ be the height at which the pad face would lie if the springs were uncompressed. The pressure on type $i$ is

$$p_i=s\,\max(z_i-w,\,0). \tag{1}$$

**P3. Load.** The applied force per area is a constant $p>0$, carried entirely by the springs. The backing moves freely along the normal and has no inertia, so

$$f_1p_1+f_2p_2=p. \tag{2}$$

**P4. Removal.** Each type obeys Preston's law with its own constant $K_i>0$, in 1/Pa:

$$\dot z_i=-K_i\,p_i\,V. \tag{3}$$

The sliding speed $V>0$ is constant and the same for all grains. The $K_i$ do not depend on pressure, speed or time. Nothing is removed at zero pressure, and nothing is removed from the side walls of steps.

Equations (1) and (3) are local, and $w$ is common to all points. Two points of the same type at the same height therefore feel the same pressure and descend at the same rate. The grain tops stay flat, and the two numbers $z_1,z_2$ describe the whole surface. Grain size and shape do not enter.

Define the relief and the mean height:

$$h=z_1-z_2,\qquad \bar z=f_1z_1+f_2z_2. \tag{4}$$

Choose the labels so that $K_1\le K_2$: type 1 is the slow type, and $h>0$ means that it stands higher. Abbreviate

$$\Delta K=K_2-K_1\ge 0,\qquad K_\times=f_1K_2+f_2K_1. \tag{5}$$

In $K_\times$ each Preston constant is weighted by the area fraction of the *other* type.

## 2. Pressures at a given relief

The first task is to eliminate $w$. Insert (1) into (2). The left side is then a continuous function of $w$. It vanishes when $w$ lies above both grain tops, and it grows strictly and without bound as $w$ is lowered below the higher one. For $p>0$ there is thus one and just one solution $w$. Three cases arise.

**Both types in contact.** Here $p_i=s(z_i-w)$, and (2) reads $s(\bar z-w)=p$. Hence

$$w=\bar z-\frac{p}{s},\qquad p_i=p+s\,(z_i-\bar z). \tag{6}$$

The length $p/s$ is the mean compression of the pad. From (4) and $f_1+f_2=1$,

$$z_1-\bar z=(1-f_1)z_1-f_2z_2=f_2h,$$

$$z_2-\bar z=-f_1z_1+(1-f_2)z_2=-f_1h.$$

Substitution in (6) gives

$$p_1=p+s f_2h,\qquad p_2=p-s f_1h. \tag{7}$$

Subtraction gives $p_1-p_2=sh$: the pressure difference is the stiffness times the relief. Both pressures in (7) are non-negative when $h$ lies in the **contact window**

$$h_-\le h\le h_+,\qquad h_-=-\frac{p}{sf_2},\qquad h_+=\frac{p}{sf_1}. \tag{8}$$

**Type 1 alone in contact.** Put $p_2=0$. Then (2) gives $p_1=p/f_1$, and (1) gives $w=z_1-p/(sf_1)$. Consistency requires $z_2\le w$, which is $h\ge h_+$.

**Type 2 alone in contact.** Put $p_1=0$. Then $p_2=p/f_2$ and $w=z_2-p/(sf_2)$. Consistency requires $z_1\le w$, which is $h\le h_-$.

The three cases cover all values of $h$. At $h=h_+$, (7) gives $p_2=0$ and $p_1=p(1+f_2/f_1)=p/f_1$, in agreement with the second case. The same holds at $h_-$ with the labels exchanged. The pressures are therefore continuous functions of $h$, and they do not depend on $\bar z$.

## 3. Equation for the relief

Subtract the two equations (3):

$$\dot h=V\,(K_2p_2-K_1p_1). \tag{9}$$

Inside the contact window, insert (7):

$$\dot h=V\left[K_2\,(p-sf_1h)-K_1\,(p+sf_2h)\right].$$

Collect the terms with and without $h$:

$$\dot h=pV\,\Delta K-Vs\,K_\times\,h. \tag{10}$$

- The first term creates relief. It is the difference of the two removal rates on a flat surface, where $p_1=p_2=p$.
- The second term opposes relief of either sign. An increase $\delta h$ raises $p_1$ by $sf_2\,\delta h$ and lowers $p_2$ by $sf_1\,\delta h$. Type 1 then polishes faster by $K_1Vsf_2\,\delta h$, and type 2 slower by $K_2Vsf_1\,\delta h$. The sum of these two changes is the origin of the crossed weights in $K_\times$.

## 4. Limiting relief and relaxation rate

Equation (10) is linear with constant coefficients. Its right side vanishes at

$$\boxed{\,h_\infty=\frac{p}{s}\,\frac{K_2-K_1}{f_1K_2+f_2K_1}\,} \tag{11}$$

The coefficient of $-h$ is

$$\boxed{\,\lambda=Vs\,(f_1K_2+f_2K_1)\,} \tag{12}$$

Dimensions: $p/s$ is a length and the second factor of (11) is a pure number. In (12), (m/s)(Pa/m)(1/Pa) is an inverse time.

With these definitions (10) becomes $\dot h=-\lambda\,(h-h_\infty)$. Multiply by the integrating factor $e^{\lambda t}$:

$$\frac{d}{dt}\left[e^{\lambda t}\,(h-h_\infty)\right]=0.$$

The bracket keeps its initial value. With $h(0)=h_0$ inside the window,

$$h(t)=h_\infty+(h_0-h_\infty)\,e^{-\lambda t}. \tag{13}$$

All factors in (12) are positive, so $\lambda>0$ and the deviation from $h_\infty$ decays. The time constant is $\tau=1/\lambda$. The deviation halves in each interval $\tau\ln 2$.

For an initially flat surface, $h_0=0$:

$$h(t)=h_\infty\left(1-e^{-\lambda t}\right),\qquad \dot h(t)=pV\,\Delta K\,e^{-\lambda t}. \tag{14}$$

If $K_1\ne K_2$, a flat surface does not stay flat: the slow type emerges above the fast type. The initial slope $pV\Delta K$ contains no pad stiffness, and $h_\infty$ equals this slope times $\tau$.

## 5. Contact condition and arbitrary initial relief

Solution (13) rests on (7), so it must be shown to stay inside the window (8).

**The limit lies inside the window.** Put the differences over a common denominator:

$$h_+-h_\infty=\frac{p}{s}\,\frac{K_\times-f_1\Delta K}{f_1K_\times},\qquad h_\infty-h_-=\frac{p}{s}\,\frac{K_\times+f_2\Delta K}{f_2K_\times}.$$

From (5), $K_\times-f_1\Delta K=(f_1+f_2)K_1=K_1$ and $K_\times+f_2\Delta K=(f_1+f_2)K_2=K_2$. Therefore

$$h_+-h_\infty=\frac{p}{s}\,\frac{K_1}{f_1K_\times}>0,\qquad h_\infty-h_-=\frac{p}{s}\,\frac{K_2}{f_2K_\times}>0. \tag{15}$$

**Start inside the window.** Solution (13) moves monotonically from $h_0$ toward $h_\infty$. Both points lie in the interval (8), so every intermediate value does too. Then (13) holds for all $t\ge0$. A flat start belongs to this case, since $h_-<0<h_+$.

**Start above the window,** $h_0>h_+$. Type 2 is out of contact and is not removed. With $p_1=p/f_1$ and $p_2=0$, (9) gives

$$\dot h=-\frac{K_1pV}{f_1}. \tag{16}$$

The relief falls linearly and reaches $h_+$ at

$$t_c=\frac{f_1\,(h_0-h_+)}{K_1pV}. \tag{17}$$

From then on (13) applies, with $h_0$ replaced by $h_+$ and $t$ by $t-t_c$. The slope is continuous at the junction: by (12) and (15), $-\lambda(h_+-h_\infty)=-K_1pV/f_1$.

**Start below the window,** $h_0<h_-$. Now $p_1=0$ and $p_2=p/f_2$, so $\dot h=K_2pV/f_2$. The relief rises linearly and reaches $h_-$ after the time $f_2(h_--h_0)/(K_2pV)$. Then (13) applies, starting from $h_-$.

**Result.** Under P1–P4 the relief tends to (11) from every initial value. Once both types touch the pad, it relaxes exponentially at the rate (12). A start outside the window adds a linear stage of finite duration.

## 6. Steady pressures and steady removal rate

Insert (11) into (7) and use the two identities that led to (15):

$$p_{1\infty}=p\,\frac{K_\times+f_2\Delta K}{K_\times}=p\,\frac{K_2}{K_\times},\qquad p_{2\infty}=p\,\frac{K_\times-f_1\Delta K}{K_\times}=p\,\frac{K_1}{K_\times}. \tag{18}$$

The pressures stand in the inverse ratio of the Preston constants, and $K_1p_{1\infty}=K_2p_{2\infty}$. Both types then descend at the common rate

$$R_\infty=pV\,\frac{K_1K_2}{K_\times}=pV\left(\frac{f_1}{K_1}+\frac{f_2}{K_2}\right)^{-1}. \tag{19}$$

The steady surface moves down without changing shape. It obeys Preston's law with the area-weighted harmonic mean of $K_1$ and $K_2$.

Neither (18) nor (19) contains $s$. The removal law and the load fix the pressure difference that equal rates require. The stiffness fixes the relief that supplies this difference. Indeed, $p_{i\infty}=R_\infty/(K_iV)$ and $p_1-p_2=sh$ give a second form of (11):

$$h_\infty=\frac{R_\infty}{sV}\left(\frac{1}{K_1}-\frac{1}{K_2}\right). \tag{20}$$

At a prescribed steady removal rate and given Preston constants, the relief is inversely proportional to the product $sV$.

## 7. Thickness removed

Let $D_i(t)=z_i(0)-z_i(t)$ be the thickness removed from type $i$. By (3), $\dot D_i/K_i=p_iV$. Multiply by $f_i$, add the two equations and use the load balance (2):

$$\frac{f_1\dot D_1}{K_1}+\frac{f_2\dot D_2}{K_2}=pV.$$

Integrate from $0$ to $t$ and multiply by $K_1K_2$:

$$f_1K_2D_1+f_2K_1D_2=K_1K_2\,pVt. \tag{21}$$

The definition of $h$ supplies a second linear relation, $D_2-D_1=h-h_0$. Eliminate $D_2$ from (21):

$$K_\times D_1=K_1K_2\,pVt-f_2K_1\,(h-h_0).$$

Divide by $K_\times$, use (19), and add $h-h_0$ to obtain $D_2$:

$$D_1=R_\infty t-\frac{f_2K_1}{K_\times}\,(h-h_0),\qquad D_2=R_\infty t+\frac{f_1K_2}{K_\times}\,(h-h_0). \tag{22}$$

The spring law (1) was not used. Hence (22) holds inside and outside the contact window, with the appropriate $h(t)$.

The mean thickness removed, $\bar D=f_1D_1+f_2D_2$, is

$$\bar D=R_\infty t+\frac{f_1f_2\,\Delta K}{K_\times}\,(h-h_0). \tag{23}$$

For a flat start, differentiate (23) and insert (14). The mean removal rate is

$$\bar R(t)=R_\infty+pV\,\frac{f_1f_2\,(\Delta K)^2}{K_\times}\,e^{-\lambda t}. \tag{24}$$

At $t=0$ both pressures equal $p$, so $\bar R(0)=pV(f_1K_1+f_2K_2)$. The effective Preston constant thus falls from the arithmetic mean to the harmonic mean as the load shifts onto the slow grains.

During one time constant the steady rate removes the thickness

$$L=R_\infty\tau=\frac{p}{s}\,\frac{K_1K_2}{K_\times^2}. \tag{25}$$

This length does not depend on $V$.

## 8. Dependence on the parameters

Introduce the selectivity $r=K_2/K_1\ge1$. Equation (11) becomes

$$h_\infty=\frac{p}{s}\,\frac{r-1}{f_1r+f_2}. \tag{26}$$

**Pressure, speed, stiffness.** By (11) and (12):

- Doubling $p$ doubles $h_\infty$ and leaves $\lambda$ unchanged.
- Doubling $V$ leaves $h_\infty$ unchanged and doubles $\lambda$.
- Doubling $s$ halves $h_\infty$ and doubles $\lambda$.
- Doubling both $K_i$ acts like doubling $V$.

**Selectivity.** Differentiate (26) at fixed fractions:

$$\frac{\partial h_\infty}{\partial r}=\frac{p}{s}\,\frac{(f_1r+f_2)-f_1(r-1)}{(f_1r+f_2)^2}=\frac{p}{s}\,\frac{1}{(f_1r+f_2)^2}>0.$$

The relief vanishes at $r=1$, grows with $r$, and tends to $p/(sf_1)=h_+$ as $r\to\infty$. No selectivity produces a steady relief above $h_+$, the pad compression at which the slow grains carry the whole load.

**Area fraction.** With $f_2=1-f_1$, the denominator of (26) is $1+f_1(r-1)$. For $r>1$ it increases with $f_1$, so $h_\infty$ decreases. The two ends of the range are

$$h_\infty\to\frac{p}{s}\,(r-1)\quad(f_1\to0),\qquad h_\infty\to\frac{p}{s}\left(1-\frac1r\right)\quad(f_1\to1).$$

A sparse slow grain in a fast matrix protrudes $r$ times as far as a sparse fast grain in a slow matrix is recessed.

**Roughness.** The height variance follows from the deviations found in Section 2:

$$\sigma^2=f_1(f_2h)^2+f_2(f_1h)^2=f_1f_2\,h^2.$$

The inequality of the arithmetic and geometric means gives $f_1r+f_2\ge2\sqrt{rf_1f_2}$. The steady root-mean-square roughness therefore obeys

$$\sigma_\infty=\sqrt{f_1f_2}\;h_\infty\le\frac{p}{s}\,\frac{r-1}{2\sqrt r}. \tag{27}$$

For $r>1$, equality requires $f_1r=f_2$, that is $f_1=1/(1+r)$.

## 9. Reducing the relief to a tolerance

Let $\Delta K>0$. Suppose that a first polishing step leaves a relief $h_a$ above a tolerance $h_{\rm tol}>0$. A finishing step follows at a lower constant pressure $p'$, with the same $s$, $V$ and $K_i$. Primes mark its quantities. The rate $\lambda$ is unchanged, while

$$h_\infty'=\frac{p'}{s}\,\frac{\Delta K}{K_\times},\qquad h_+'=\frac{p'}{sf_1}.$$

By Section 5 the relief moves monotonically toward $h_\infty'$. It reaches the tolerance in finite time if $h_\infty'<h_{\rm tol}$, that is, if

$$p'<p_{\max}=s\,h_{\rm tol}\,\frac{K_\times}{\Delta K}. \tag{28}$$

The finishing time $t_f$ depends on the position of the new window edge $h_+'$.

**Case A,** $h_a\le h_+'$. Both types stay in contact. Solve (13) for the time:

$$t_f=\tau\ln\frac{h_a-h_\infty'}{h_{\rm tol}-h_\infty'}. \tag{29}$$

**Case B,** $h_{\rm tol}<h_+'<h_a$. The pad lifts off the fast grains when the pressure is lowered. Add the linear stage (17) to the exponential stage that starts at $h_+'$:

$$t_f=\frac{f_1\,(h_a-h_+')}{K_1p'V}+\tau\ln\frac{h_+'-h_\infty'}{h_{\rm tol}-h_\infty'}. \tag{30}$$

**Case C,** $h_+'\le h_{\rm tol}$. The tolerance is reached within the linear stage, and (16) gives $t_f=f_1(h_a-h_{\rm tol})/(K_1p'V)$.

## 10. Numerical illustration: GaN film with two polarities

Take a model GaN film that obeys P1–P4, with its $c$ axis along the surface normal. Type 1 is the gallium-polar domain and type 2 the nitrogen-polar domain.

**Given conditions.** The film is initially flat, with thickness $d$ = 2000 nm and area fractions $f_1$ = 0.6 and $f_2$ = 0.4. It is polished for 600 s at $p$ = 30 kPa and $V$ = 1 m/s. A finishing step at $p'$ = 5 kPa is to bring the relief down to $h_{\rm tol}$ = 15 nm.

**Assumed parameters.** The Preston constants are assumed to be $K_1$ = 5 × 10⁻¹⁵ Pa⁻¹ and $K_2$ = 5 × 10⁻¹⁴ Pa⁻¹, so that $r$ = 10. The assignment of the larger constant to the nitrogen-polar face is part of this assumption. The pad stiffness is assumed to be $s$ = 5 × 10¹¹ Pa/m. The results below belong to this model and are not measured properties of GaN.

**Limiting relief and rate.** The mean pad compression is $p/s$ = 60 nm, and (5) gives $K_\times$ = 3.20 × 10⁻¹⁴ Pa⁻¹. From (11) and (12):

- $h_\infty$ = 84.4 nm, with the gallium-polar domains standing higher;
- $\lambda$ = 0.0160 s⁻¹, so $\tau$ = 62.5 s and the half-time is 43.3 s.

The upper edge of the contact window is $h_+$ = 100 nm. It exceeds $h_\infty$, as (15) requires. The steady roughness (27) is 41.3 nm.

**Pressures and removal rates.** By (18), the steady pressure is 46.9 kPa on the gallium-polar domains and 4.69 kPa on the nitrogen-polar domains. On the flat starting surface the two types are removed at 0.150 nm/s and 1.50 nm/s, with mean 0.690 nm/s. Both rates converge to $R_\infty$ = 0.234 nm/s. The removal scale (25) is $L$ = 14.6 nm.

**Time course of the first step,** from (14), (7) and (22):

| $t$ (s) | $h$ (nm) | $p_1$ (kPa) | $p_2$ (kPa) | $D_1$ (nm) | $D_2$ (nm) |
|---|---|---|---|---|---|
| 30 | 32.2 | 36.4 | 20.4 | 5.02 | 37.2 |
| 60 | 52.1 | 40.4 | 14.4 | 10.8 | 62.9 |
| 180 | 79.6 | 45.9 | 6.11 | 37.2 | 117 |
| 600 | 84.4 | 46.9 | 4.69 | 135 | 220 |

The step ends with $h_a$ = 84.4 nm. Further polishing at this pressure cannot lower the relief, since (14) increases with time.

**Finishing step.** Equation (28) gives $p_{\max}$ = 5.33 kPa, so the chosen $p'$ is low enough. The new limit is $h_\infty'$ = 14.1 nm and the new window edge is $h_+'$ = 16.7 nm. Since $h_{\rm tol}<h_+'<h_a$, case B applies.

By (30), the pad is out of contact with the nitrogen-polar domains for 1625 s. The exponential stage then takes 64 s, for a total of $t_f$ = 1689 s. The linear stage, whose speed is set by the smaller constant $K_1$, takes more than nine tenths of this time. By (22), the finishing step removes 70.3 nm from the gallium-polar domains and 0.93 nm from the nitrogen-polar domains.

**Check of P1.** The two steps together remove 206 nm from type 1 and 221 nm from type 2. Both amounts are below $d$, so no domain is polished through, and they differ by the final relief $h_{\rm tol}$.

For the rigidity premise, treat a domain as a laterally clamped column loaded along $c$. By Hooke's law its strain is $p_i/C_{33}$. Take the compiled value $C_{33}$ = 398 GPa for wurtzite GaN (listed by Oses 2018). No pressure in either step exceeds $p_{1\infty}$, and no column is taller than $d$. The elastic shortening is therefore at most $p_{1\infty}d/C_{33}$ = 2.4 × 10⁻⁴ nm, less than a thousandth of the final relief of 15 nm.